**Block sparsity of matrix product states with conserved particle number and spin**

For a state of definite \((N_\uparrow,N_\downarrow)\), bonds can be labelled so that \(A^s_{ab}=0\) unless \(q_b=q_a+q_s\), where \(q_a,q_b\) are the charges to the left of each bond and \(q_s\) is the site charge. The program decomposes random six-site states without using labels. It asserts that the bond charges come out as integers, that the nonzero elements are the allowed ones, and that the nonzero scalar products match the counting formula. For the ten-site Hubbard chain at \(U/t=4\) and half filling, it asserts that the blockwise Schmidt values equal those of an unlabelled decomposition, that the squared truncation error equals the discarded weight, and that double occupancy from block products agrees with the value from the amplitudes. It also asserts the bounds on storage and multiplications at every site, and agreement of the Gaussian storage estimate within 30 per cent. At site 5 the output shows storage savings of 10 to 14 and multiplication savings of 72 to 133 for the three cutoffs. The multiplication counts refer to one environment contraction and are not run times.

## Verification by program

```python
"""
Result under test: a matrix product state with definite particle numbers
(N_up, N_dn) can be written with labelled bonds so that A[a, s, b] vanishes
unless label(b) = label(a) + charge(s).  With sector dimensions D_q (left bond)
and D'_q (right bond) one site tensor then needs
    storage          S = sum_{s,q} D_q D'_{q+s}               (dense: 4 D D')
    multiplications  W = sum_{s,q} D_q D'_{q+s}(D_q+D'_{q+s}) (dense: 4 D D'(D+D'))
where W counts one environment step E' = sum_s A_s^T E A_s.
Local states s = 0, up, down, double.  A charge (n_up, n_dn) is stored as the
integer 16*n_up + n_dn, which is additive.  Energies are in units of t.
"""
from collections import Counter
from math import comb
import numpy as np
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import eigsh

SITE_CHARGE = np.array([0, 16, 1, 17])
IS_DOUBLE = np.array([0, 0, 0, 1])
rng = np.random.default_rng(7)


def config_charges(n_sites):
    """Charge of every configuration, first site = most significant digit."""
    total = np.array([0])
    for _ in range(n_sites):
        total = (total[:, None] + SITE_CHARGE).ravel()
    return total


def hubbard(n_sites, target, u):
    """Sector basis, Hamiltonian and double occupancy, site-ordered modes."""
    basis = np.flatnonzero(config_charges(n_sites) == target)
    rows, cols, vals = [], [], []
    double = np.zeros(len(basis))
    for i in range(n_sites):
        up = 2 * (n_sites - 1 - i)
        double += (basis >> up) & (basis >> (up + 1)) & 1
        if i == n_sites - 1:
            continue
        next_up = up - 2
        # (first mode, second mode, the single mode lying between them)
        for p, r, between in ((up, next_up, up + 1),
                              (up + 1, next_up + 1, next_up)):
            src = np.flatnonzero(((basis >> p) ^ (basis >> r)) & 1)
            moved = basis[src] ^ ((1 << p) | (1 << r))
            rows.append(np.searchsorted(basis, moved))
            cols.append(src)
            vals.append(-1.0 + 2.0 * ((basis[src] >> between) & 1))
    hop = csr_matrix((np.concatenate(vals),
                      (np.concatenate(rows), np.concatenate(cols))),
                     shape=(len(basis), len(basis)))
    return basis, (hop + diags(u * double)).tocsr(), double


def lowest(h):
    start = np.random.default_rng(1).normal(size=h.shape[0])
    e, v = eigsh(h, k=1, which="SA", v0=start)
    return e[0], v[:, 0] / np.linalg.norm(v[:, 0])


def unlabelled_mps(psi, n_sites):
    """Plain SVD sweep that knows nothing about charges."""
    rest, dim, tensors = psi.reshape(1, -1), 1, []
    for _ in range(n_sites):
        u, s, vt = np.linalg.svd(rest.reshape(4 * dim, -1), full_matrices=False)
        keep = s > 1e-10
        tensors.append(u[:, keep].reshape(dim, 4, -1))
        rest, dim = s[keep, None] * vt[keep], int(keep.sum())
    return tensors


def labelled_mps(psi, n_sites, target, cutoff):
    """SVD sweep done sector by sector, dropping singular values <= cutoff."""
    labels, rest = np.array([0]), psi.reshape(1, -1)
    tensors, bonds, lost = [], [labels], 0.0
    for site in range(n_sites):
        right = config_charges(n_sites - site - 1)
        row_labels = (labels[:, None] + SITE_CHARGE).ravel()
        rest = rest.reshape(len(row_labels), -1)
        isos, rests, new_labels = [], [], []
        for q in np.unique(row_labels):
            r = np.flatnonzero(row_labels == q)
            c = np.flatnonzero(right == target - q)
            if len(c) == 0:
                continue
            u, s, vt = np.linalg.svd(rest[np.ix_(r, c)], full_matrices=False)
            keep = s > cutoff
            lost += float(np.sum(s[~keep] ** 2))
            k = int(keep.sum())
            iso = np.zeros((len(row_labels), k))
            iso[r] = u[:, keep]
            part = np.zeros((k, len(right)))
            part[:, c] = s[keep, None] * vt[keep]
            isos.append(iso)
            rests.append(part)
            new_labels += [int(q)] * k
        tensors.append(np.hstack(isos).reshape(len(labels), 4, -1))
        rest, labels = np.vstack(rests), np.array(new_labels)
        bonds.append(labels)
    return tensors, bonds, lost, rest[0, 0]


def to_vector(tensors):
    out = np.ones((1, 1))
    for a in tensors:
        out = (out @ a.reshape(a.shape[0], -1)).reshape(-1, a.shape[2])
    return out[:, 0]


def block_counts(left, right, site_charge=SITE_CHARGE):
    dl, dr = Counter(left.tolist()), Counter(right.tolist())
    store = mult = 0
    for s in site_charge.tolist():
        for q, n in dl.items():
            m = dr.get(q + s, 0)
            store += n * m
            mult += n * m * (n + m)
    return store, mult


def dense_counts(left, right):
    n, m = len(left), len(right)
    return 4 * n * m, 4 * n * m * (n + m)


def chain_totals(bonds, count):
    return np.sum([count(a, b) for a, b in zip(bonds[:-1], bonds[1:])], axis=0)


def gaussian_storage_fraction(left, right):
    x = np.array([left // 16, left % 16], float)
    y = np.array([right // 16, right % 16], float)
    cov = np.cov(x, bias=True) + np.cov(y, bias=True)
    total = 0.0
    for s in SITE_CHARGE:
        shift = x.mean(axis=1) + np.array([s // 16, s % 16]) - y.mean(axis=1)
        total += np.exp(-0.5 * shift @ np.linalg.solve(cov, shift))
    return total / 4 / (2 * np.pi * np.sqrt(np.linalg.det(cov)))


def double_occupancy_by_blocks(tensors, bonds, target):
    """Left-to-right contraction with block products only; tallies products."""
    env, tally = {0: np.zeros((1, 1))}, 0
    for a, left, right in zip(tensors, bonds[:-1], bonds[1:]):
        new = {int(q): np.zeros((np.sum(right == q),) * 2)
               for q in np.unique(right)}
        for q, e in env.items():
            for s in range(4):
                q2 = q + int(SITE_CHARGE[s])
                if q2 not in new:
                    continue
                block = a[left == q][:, s][:, right == q2]
                half = (e + IS_DOUBLE[s] * np.eye(len(e))) @ block
                tally += e.shape[0] * e.shape[1] * block.shape[1]
                new[q2] += block.T @ half
                tally += block.shape[1] * block.shape[0] * half.shape[1]
        env = new
    return env[target][0, 0], tally


# ---- random states in a fixed sector, decomposed without any labels ----------
n_small, target_small = 6, 16 * 3 + 3
allowed = config_charges(n_small) == target_small
pair = []
for _ in range(2):
    v = np.where(allowed, rng.normal(size=4 ** n_small), 0.0)
    pair.append(unlabelled_mps(v / np.linalg.norm(v), n_small))
TINY = 1e-8
bond_labels = []
for tensors in pair:
    charge_op, labs = np.zeros((1, 1)), [np.array([0])]
    for a in tensors:
        charge_op = sum(a[:, s].T @ (charge_op + SITE_CHARGE[s]
                                     * np.eye(len(charge_op))) @ a[:, s]
                        for s in range(4))
        new = np.rint(np.diag(charge_op)).astype(int)
        assert np.allclose(charge_op, np.diag(new), atol=1e-7)
        rule = (labs[-1][:, None, None] + SITE_CHARGE[None, :, None]
                == new[None, None, :])
        assert np.array_equal(np.abs(a) > TINY, rule)
        labs.append(new)
    bond_labels.append(labs)

env = np.ones((1, 1))
for i, (b, a) in enumerate(zip(*pair)):
    left, right = bond_labels[1][i], bond_labels[1][i + 1]
    assert Counter(right.tolist()) == Counter(bond_labels[0][i + 1].tolist())
    products, new_env = 0, 0
    for s in range(4):
        half = env @ a[:, s]
        nz_e, nz_a, nz_h, nz_b = [(np.abs(m) > TINY).astype(int)
                                  for m in (env, a[:, s], half, b[:, s])]
        products += int((nz_e @ nz_a).sum() + (nz_b.T @ nz_h).sum())
        new_env = new_env + b[:, s].T @ half
    store, mult = block_counts(left, right)
    assert int(np.sum(np.abs(a) > TINY)) == store and products == mult
    env = new_env

mid = pair[1][2]
nonzero_mid = int(np.sum(np.abs(mid) > TINY))
assert nonzero_mid == comb(6, 3) ** 2 and mid.size == 16 ** 3
rotation = np.linalg.qr(rng.normal(size=(mid.shape[2],) * 2))[0]
filled = float(np.mean(np.abs(mid @ rotation) > TINY))
assert filled > 0.99
print("Random state, 6 sites, N_up = N_dn = 3, site 3:")
print(f" elements: dense {mid.size}, nonzero {nonzero_mid}")
print(f" nonzero fraction: {nonzero_mid / mid.size:.4f}")
print(f" nonzero fraction after random bond rotation: {filled:.4f}")

# ---- Hubbard chain -----------------------------------------------------------
L, n_up, n_dn, U = 10, 5, 5, 4.0
target = 16 * n_up + n_dn
_, h_free, _ = hubbard(L, target, 0.0)
e_free, _ = lowest(h_free)
levels = np.sort(-2 * np.cos(np.pi * np.arange(1, L + 1) / (L + 1)))
assert abs(e_free - levels[:n_up].sum() - levels[:n_dn].sum()) < 1e-8
basis, h, double = hubbard(L, target, U)
e0, ground = lowest(h)
assert np.linalg.norm(h @ ground - e0 * ground) < 1e-8
psi = np.zeros(4 ** L)
psi[basis] = ground

half_charge = config_charges(L // 2)
charge_gap = half_charge[:, None] - half_charge[None, :]
m = psi.reshape(4 ** (L // 2), -1)
commutator = np.max(np.abs((m @ m.T) * charge_gap))
assert commutator < 1e-12
# control: add a product state of another total charge (empty left half,
# right half up, down, up, down, up)
neel = int("12121", 4)
mixed = m.copy()
mixed[0, neel] += 1.0
mixed /= np.linalg.norm(mixed)
commutator_mixed = np.max(np.abs((mixed @ mixed.T) * charge_gap))
assert commutator_mixed > 1e-6

sector_values = {}
for q in np.unique(half_charge):
    block = m[np.ix_(half_charge == q, half_charge == target - q)]
    sector_values[int(q)] = np.linalg.svd(block, compute_uv=False)
merged = np.sort(np.concatenate(list(sector_values.values())))[::-1]
assert np.allclose(merged, np.linalg.svd(m, compute_uv=False), atol=1e-10)
twin_a, twin_b = sector_values[16 * 3 + 2], sector_values[16 * 2 + 3]
assert np.allclose(twin_a, twin_b, atol=1e-8)

print(f"Hubbard chain: L = {L}, N_up = {n_up}, N_dn = {n_dn}, U/t = {U}")
print(f" sector states {len(basis)} of {4 ** L}")
print(f" ground-state energy: {e0:.8f} t")
print(f" U = 0 energy (check): {e_free:.8f} t")
print(f" max |[rho_L, Q_L]| (Q_L = 16 n_up + n_dn): {commutator:.1e}")
print(f" same, state of mixed charge: {commutator_mixed:.1e}")
print(f" top Schmidt value, (3,2): {twin_a[0]:.6f}, (2,3): {twin_b[0]:.6f}")

for cutoff in (1e-3, 1e-4, 1e-5):
    tensors, bonds, lost, scale = labelled_mps(psi, L, target, cutoff)
    approx = scale * to_vector(tensors)
    error2 = float(np.sum((approx - psi) ** 2))
    assert abs(error2 - lost) < 1e-4 * lost + 1e-14
    kept = approx[basis]
    assert abs(np.sum(approx ** 2) - kept @ kept) < 1e-12
    norm2 = kept @ kept
    e_error = kept @ (h @ kept) / norm2 - e0
    assert e_error > -1e-9
    docc_direct = float(np.sum(double * kept ** 2) / norm2)
    docc_blocks, tally = double_occupancy_by_blocks(tensors, bonds, target)
    assert abs(docc_direct - docc_blocks) < 1e-9

    for left, right in zip(bonds[:-1], bonds[1:]):
        s_b, w_b = block_counts(left, right)
        s_d, w_d = dense_counts(left, right)
        biggest = (max(Counter(left.tolist()).values())
                   + max(Counter(right.tolist()).values()))
        assert s_b / s_d <= 0.25 + 1e-12
        assert w_b / w_d <= s_b / s_d * biggest / (len(left) + len(right)) + 1e-12

    left, right = bonds[L // 2 - 1], bonds[L // 2]
    s_b, w_b = block_counts(left, right)
    s_d, w_d = dense_counts(left, right)
    chain_b = chain_totals(bonds, block_counts)
    chain_d = chain_totals(bonds, dense_counts)
    assert tally == chain_b[1]
    estimate = gaussian_storage_fraction(left, right)
    # the sector dimensions are only roughly Gaussian, so the estimate is rough
    assert abs(estimate / (s_b / s_d) - 1) < 0.3

    print(f"Singular-value cutoff {cutoff:.0e}:")
    print(f" site 5 bonds: D = {len(left)}, D' = {len(right)};"
          f" sectors {len(set(left.tolist()))}, {len(set(right.tolist()))}")
    print(f" discarded weight {lost:.3e}, energy error {e_error:.3e} t")
    print(f" site 5 elements: dense {s_d}, block {s_b}")
    print(f"  fraction {s_b / s_d:.4f}, saving {s_d / s_b:.1f}x,"
          f" Gaussian estimate {estimate:.4f}")
    print(f" site 5 products: dense {w_d}, block {w_b}")
    print(f"  fraction {w_b / w_d:.5f}, saving {w_d / w_b:.1f}x")
    print(f" chain elements: dense {chain_d[0]}, block {chain_b[0]},"
          f" saving {chain_d[0] / chain_b[0]:.1f}x")
    print(f" chain products: dense {chain_d[1]}, block {chain_b[1]},"
          f" saving {chain_d[1] / chain_b[1]:.1f}x")

    if cutoff == 1e-4:
        print(f" double occupancy, sum over sites: blocks {docc_blocks:.8f},"
              f" direct {docc_direct:.8f}")
        print(" largest sectors (n_up,n_dn):dimension on bond 5:")
        ranked = sorted(Counter(right.tolist()).items(),
                        key=lambda item: (-item[1], item[0]))[:8]
        print("  " + " ".join(f"({q // 16},{q % 16}):{n}" for q, n in ranked))
        savings = []
        for name, coarse in (("N only", lambda q: q // 16 + q % 16),
                             ("Sz only", lambda q: q // 16 - q % 16)):
            s_c, w_c = block_counts(coarse(left), coarse(right),
                                    coarse(SITE_CHARGE))
            assert s_b < s_c < s_d and w_b < w_c < w_d
            print(f" site 5, {name}: storage saving {s_d / s_c:.1f}x,"
                  f" product saving {w_d / w_c:.1f}x")

print("all good")
```

It prints:

```
Random state, 6 sites, N_up = N_dn = 3, site 3:
 elements: dense 4096, nonzero 400
 nonzero fraction: 0.0977
 nonzero fraction after random bond rotation: 1.0000
Hubbard chain: L = 10, N_up = 5, N_dn = 5, U/t = 4.0
 sector states 63504 of 1048576
 ground-state energy: -5.38061882 t
 U = 0 energy (check): -12.05334837 t
 max |[rho_L, Q_L]| (Q_L = 16 n_up + n_dn): 0.0e+00
 same, state of mixed charge: 3.0e+00
 top Schmidt value, (3,2): 0.653132, (2,3): 0.653132
Singular-value cutoff 1e-03:
 site 5 bonds: D = 24, D' = 32; sectors 9, 14
 discarded weight 1.657e-05, energy error 7.705e-05 t
 site 5 elements: dense 3072, block 304
  fraction 0.0990, saving 10.1x, Gaussian estimate 0.1067
 site 5 products: dense 172032, block 2388
  fraction 0.01388, saving 72.0x
 chain elements: dense 16928, block 1696, saving 10.0x
 chain products: dense 895136, block 12464, saving 71.8x
Singular-value cutoff 1e-04:
 site 5 bonds: D = 63, D' = 54; sectors 19, 14
 discarded weight 2.651e-07, energy error 2.012e-06 t
 site 5 elements: dense 13608, block 1112
  fraction 0.0817, saving 12.2x, Gaussian estimate 0.0865
 site 5 products: dense 1592136, block 14900
  fraction 0.00936, saving 106.9x
 chain elements: dense 53040, block 4436, saving 12.0x
 chain products: dense 5557872, block 52936, saving 105.0x
 double occupancy, sum over sites: blocks 0.93724706, direct 0.93724706
 largest sectors (n_up,n_dn):dimension on bond 5:
  (2,3):8 (3,2):8 (2,2):7 (3,3):7 (1,3):3 (2,4):3 (3,1):3 (4,2):3
 site 5, N only: storage saving 4.2x, product saving 14.0x
 site 5, Sz only: storage saving 5.7x, product saving 27.1x
Singular-value cutoff 1e-05:
 site 5 bonds: D = 96, D' = 96; sectors 23, 16
 discarded weight 2.257e-09, energy error 1.911e-08 t
 site 5 elements: dense 36864, block 2716
  fraction 0.0737, saving 13.6x, Gaussian estimate 0.0782
 site 5 products: dense 7077888, block 53064
  fraction 0.00750, saving 133.4x
 chain elements: dense 126240, block 9452, saving 13.4x
 chain products: dense 21575328, block 162712, saving 132.6x
all good
```
